# When two-level mixing drives a planar radical out of plane: a program that tests the result

```python
# Result under test: one electron in two levels at -D and +D, mixed by g*Q, with
# elastic energy K*Q^2/2, has an unstable planar form (Q = 0) exactly when g^2 > K*D.
# Q: out-of-plane displacement (nm); D: half the level separation (eV);
# g: coupling (eV/nm); K: bare stiffness (eV/nm^2); L = g^2/(K*D).
# Model energies come from numerical diagonalization and are compared with the
# closed formulas. Molecular energies of SiH3 and CH3 check the regime.
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize_scalar
from pyscf import gto, mp, scf


def two_level_matrix(Q, D, g, K, K_upper=None):
    """Matrices of the two-level model, one for each displacement in Q."""
    Q = np.atleast_1d(np.asarray(Q, dtype=float))
    K_upper = K if K_upper is None else K_upper
    H = np.zeros((Q.size, 2, 2))
    H[:, 0, 0] = -D + 0.5 * K * Q**2
    H[:, 1, 1] = D + 0.5 * K_upper * Q**2
    H[:, 0, 1] = H[:, 1, 0] = g * Q
    return H


def lower_energy(Q, D, g, K, K_upper=None):
    return np.linalg.eigvalsh(two_level_matrix(Q, D, g, K, K_upper))[:, 0]


def second_difference(energy, center, step):
    return (energy(center + step) - 2 * energy(center)
            + energy(center - step)) / step**2


def numerical_minimum(D, g, K, K_upper=None):
    """Displacement and depth below the planar form, by direct search."""
    softest = K if K_upper is None else min(K, K_upper)
    found = minimize_scalar(lambda q: lower_energy(q, D, g, K, K_upper)[0],
                            bounds=(0.0, 1.5 * g / softest), method="bounded",
                            options={"xatol": 1e-12})
    return found.x, lower_energy(0.0, D, g, K, K_upper)[0] - found.fun


# ---- model parameters of the example ----
D, g, K = 2.5, 65.0, 1100.0
g_planar = 50.0
L = g**2 / (K * D)

# ---- planar curvature, with equal and unequal stiffness of the levels ----
for d, c, k in [(D, g, K), (D, g_planar, K), (1.0, 2.0, 1.0), (0.7, 0.5, 3.0)]:
    for ratio in (0.8, 1.0, 1.2):
        numeric = second_difference(
            lambda q: lower_energy(q, d, c, k, ratio * k)[0], 0.0, 1e-3 * d / c)
        assert abs(numeric - (k - c**2 / d)) < 1e-5 * (k + c**2 / d)

# ---- threshold found from the energies alone ----
probe = 2e-4
g_critical_numeric = brentq(
    lambda c: (lower_energy(probe, D, c, K)[0] - lower_energy(0.0, D, c, K)[0])
    / probe**2, 20.0, 100.0)
g_critical = np.sqrt(K * D)
assert abs(g_critical_numeric / g_critical - 1) < 1e-5

# ---- at equality the planar form is a quartic minimum ----
Q_test = np.linspace(0.002, 0.2, 200)
rise = lower_energy(Q_test, D, g_critical, K) - lower_energy(0.0, D, g_critical, K)
assert np.all(rise > 0)
assert abs(rise[0] / Q_test[0]**4 / (g_critical**4 / (8 * D**3)) - 1) < 2e-3

# ---- height, barrier, stiffness and level weight beyond the threshold ----
for d, c, k in [(D, g, K), (1.0, 2.0, 1.0), (0.7, 2.5, 3.0)]:
    ell = c**2 / (k * d)
    q_min, depth = numerical_minimum(d, c, k)
    assert abs(q_min / np.sqrt(c**2 / k**2 - d**2 / c**2) - 1) < 1e-5
    assert abs(depth / (d * (ell - 1)**2 / (2 * ell)) - 1) < 1e-8
    stiffness = second_difference(lambda q: lower_energy(q, d, c, k)[0],
                                  q_min, 1e-3 * d / c)
    assert abs(stiffness / (k * (1 - 1 / ell**2)) - 1) < 1e-4
    vectors = np.linalg.eigh(two_level_matrix(q_min, d, c, k))[1][0]
    assert abs(vectors[1, 0]**2 - 0.5 * (1 - 1 / ell)) < 1e-5
Q0, barrier = numerical_minimum(D, g, K)
K_min = K * (1 - 1 / L**2)
upper_weight = 0.5 * (1 - 1 / L)

# ---- number of stationary points on each side of the threshold ----
Q_line = np.linspace(-0.15, 0.15, 30000)  # even count: Q = 0 is not a node
for c, expected in [(g_planar, 1), (g, 3)]:
    slope_sign = np.sign(np.diff(lower_energy(Q_line, D, c, K)))
    slope_sign = slope_sign[slope_sign != 0]
    assert np.count_nonzero(np.diff(slope_sign)) == expected


# ---- other electron counts, and a half-filled level between two others ----
def filled_energy(levels, electrons):
    occupation = [min(2, max(0, electrons - 2 * i)) for i in range(len(levels))]
    return float(np.dot(occupation, levels))


for electrons, net in [(1, 1), (2, 2), (3, 1), (4, 0)]:
    numeric = second_difference(
        lambda q: 0.5 * K * q**2 + filled_energy(
            np.linalg.eigvalsh(np.array([[-D, g * q], [g * q, D]])), electrons),
        0.0, 1e-3 * D / g)
    assert abs(numeric - (K - net * g**2 / D)) < 1e-4 * K

gap_below, gap_above, g_below, g_above = 6.0, 4.0, 40.0, 30.0
numeric = second_difference(
    lambda q: 0.5 * K * q**2 + filled_energy(np.linalg.eigvalsh(np.array(
        [[-gap_below, g_below * q, 0], [g_below * q, 0, g_above * q],
         [0, g_above * q, gap_above]])), 3), 0.0, 1e-4)
expected = K - 2 * g_below**2 / gap_below - 2 * g_above**2 / gap_above
assert abs(numeric - expected) < 1e-4 * K

# ---- constant force that removes the second minimum ----
force_limit = K * D / g * (L**(2 / 3) - 1)**1.5
Q_inner = np.linspace(0.0, Q0, 4001)
slope = np.gradient(lower_energy(Q_inner, D, g, K), Q_inner)
assert abs(-slope.min() / force_limit - 1) < 1e-4
for factor, expected in [(0.98, 2), (1.02, 1)]:
    tilted = lower_energy(Q_line, D, g, K) - factor * force_limit * Q_line
    minima = np.count_nonzero((tilted[1:-1] < tilted[:-2])
                              & (tilted[1:-1] < tilted[2:]))
    assert minima == expected
rest_limit = force_limit / K
silicon_bond = 0.235                      # rough bond length in silicon, nm
tetrahedral_height = silicon_bond / 3

# ---- vibration: lower surface alone, then both surfaces together ----
m_H, m_Si = 1.008, 28.086                 # atomic masses, u
mass_u = 3 * m_H * m_Si / (3 * m_H + m_Si)
mass = mass_u * const.atomic_mass
kinetic_factor = const.hbar**2 / (2 * mass * const.e) * 1e18   # eV nm^2


def vibrational_levels(points, both_surfaces):
    q = np.linspace(-0.12, 0.12, points)
    spacing = q[1] - q[0]
    offset = np.arange(points)[:, None] - np.arange(points)[None, :]
    safe = np.where(offset == 0, 1, offset)
    T = np.where(offset == 0, np.pi**2 / 3, 2.0 / safe**2)
    T = T * np.where(offset % 2 == 0, 1.0, -1.0) * kinetic_factor / spacing**2
    if not both_surfaces:
        return np.linalg.eigvalsh(T + np.diag(lower_energy(q, D, g, K)))[:2]
    elastic = 0.5 * K * q**2
    H = np.block([[T + np.diag(elastic - D), np.diag(g * q)],
                  [np.diag(g * q), T + np.diag(elastic + D)]])
    return np.linalg.eigvalsh(H)[:2]


single = vibrational_levels(181, False)
single_fine = vibrational_levels(221, False)
coupled = vibrational_levels(181, True)
splitting, splitting_coupled = single[1] - single[0], coupled[1] - coupled[0]
assert abs((single_fine[1] - single_fine[0]) / splitting - 1) < 1e-3
zero_point = single[0] - (lower_energy(0.0, D, g, K)[0] - barrier)
quantum = const.hbar * np.sqrt(K_min * const.e * 1e18 / mass) / const.e
assert zero_point < barrier
assert abs(zero_point / (0.5 * quantum) - 1) < 0.2   # anharmonic well
shift = coupled[0] - single[0]
assert 0 < shift < 0.005
assert abs(splitting_coupled / splitting - 1) < 0.2
tunnel_time = const.h / (2 * splitting * const.e)

# ---- thermal inversion, classical estimate ----
temperature = 300.0
kT = const.k * temperature / const.e
hop_rate = quantum * const.e / const.h * np.exp(-barrier / kT)

# ---- unequal stiffness of the levels ----
barrier_soft = numerical_minimum(D, g, K, 0.8 * K)[1]
barrier_stiff = numerical_minimum(D, g, K, 1.2 * K)[1]
assert barrier_soft > barrier > barrier_stiff


# ---- molecular check: UMP2/def2-SVP at fixed bond length ----
def radical_energy(symbol, bond, height):
    """Total energy in eV; bond and height in nm."""
    radius = np.sqrt(bond**2 - height**2)
    atoms = [(symbol, (0.0, 0.0, 10 * height))]
    for angle in (0.0, 2 * np.pi / 3, 4 * np.pi / 3):
        atoms.append(("H", (10 * radius * np.cos(angle),
                            10 * radius * np.sin(angle), 0.0)))
    molecule = gto.M(atom=atoms, basis="def2-svp", spin=1, verbose=0)
    field = scf.UHF(molecule)
    field.conv_tol = 1e-10
    field.kernel()
    assert field.converged
    hartree = const.physical_constants["Hartree energy in eV"][0]
    return mp.MP2(field).run().e_tot * hartree


bond_SiH, bond_CH, small = 0.148, 0.108, 0.005   # rough bond lengths, nm
heights = np.arange(8) * 0.01
silyl = np.array([radical_energy("Si", bond_SiH, h) for h in heights])
curvature_SiH3 = 2 * (radical_energy("Si", bond_SiH, small) - silyl[0]) / small**2
curvature_CH3 = 2 * (radical_energy("C", bond_CH, small)
                     - radical_energy("C", bond_CH, 0.0)) / small**2
assert curvature_SiH3 < 0 < curvature_CH3
dense = np.linspace(0.0, heights[-1], 7001)
curve = CubicSpline(np.concatenate([-heights[:0:-1], heights]),
                    np.concatenate([silyl[:0:-1], silyl]) - silyl[0])(dense)
height_SiH3, barrier_SiH3 = dense[curve.argmin()], -curve.min()
assert abs(height_SiH3 - Q0) < 0.01
assert 0.6 < barrier_SiH3 / barrier < 1.6

# ---- printed numbers ----
print(f"half level separation D = {D:.2f} eV")
print(f"coupling g = {g:.1f} eV/nm")
print(f"bare stiffness K = {K:.0f} eV/nm^2")
print(f"g^2/D = {g**2 / D:.0f} eV/nm^2")
print(f"ratio L = g^2/(K D) = {L:.4f}")
print(f"critical coupling, formula = {g_critical:.3f} eV/nm")
print(f"critical coupling, from energies = {g_critical_numeric:.3f} eV/nm")
print(f"planar curvature K - g^2/D = {K - g**2 / D:.0f} eV/nm^2")
print(f"height of minimum Q0 = {Q0:.4f} nm")
print(f"barrier B = {barrier:.4f} eV")
print(f"barrier B = {barrier * const.e * const.N_A / 1000:.1f} kJ/mol")
print(f"stiffness at minimum = {K_min:.0f} eV/nm^2")
print(f"upper-level weight at minimum = {upper_weight:.4f}")
print(f"planar case: coupling = {g_planar:.1f} eV/nm")
print(f"planar case: L = {g_planar**2 / (K * D):.4f}")
print(f"planar case: curvature = {K - g_planar**2 / D:.0f} eV/nm^2")
print(f"inversion mass = {mass_u:.3f} u")
print(f"harmonic quantum at minimum = {1000 * quantum:.1f} meV")
print(f"zero-point energy = {1000 * zero_point:.1f} meV")
print(f"tunnel splitting, lower surface = {1e6 * splitting:.2f} micro-eV")
print(f"tunnel splitting, both surfaces = {1e6 * splitting_coupled:.2f} micro-eV")
print(f"ground-level shift from second surface = {1000 * shift:.2f} meV")
print(f"tunnelling time h/(2 splitting) = {1e12 * tunnel_time:.1f} ps")
print(f"temperature = {temperature:.0f} K")
print(f"thermal energy kT = {1000 * kT:.2f} meV")
print(f"barrier/kT = {barrier / kT:.2f}")
print(f"classical inversion rate = {hop_rate:.2e} 1/s")
print(f"barrier, upper level 20% softer = {barrier_soft:.4f} eV")
print(f"barrier, upper level 20% stiffer = {barrier_stiff:.4f} eV")
print(f"force removing second minimum = {force_limit:.2f} eV/nm")
print(f"equivalent off-plane rest position = {rest_limit:.4f} nm")
print(f"rough Si-Si bond length = {silicon_bond:.3f} nm")
print(f"height of tetrahedral Si site = {tetrahedral_height:.4f} nm")
print(f"Si-H bond length held at = {bond_SiH:.3f} nm")
print(f"C-H bond length held at = {bond_CH:.3f} nm")
print(f"SiH3 UMP2/def2-SVP finite-step planar curvature = {curvature_SiH3:.0f} eV/nm^2")
print(f"SiH3 UMP2/def2-SVP height = {height_SiH3:.4f} nm")
print(f"SiH3 UMP2/def2-SVP barrier = {barrier_SiH3:.3f} eV")
print(f"CH3 UMP2/def2-SVP finite-step planar curvature = {curvature_CH3:.0f} eV/nm^2")
print("done: every assertion held")
```

Running it gives:

```
half level separation D = 2.50 eV
coupling g = 65.0 eV/nm
bare stiffness K = 1100 eV/nm^2
g^2/D = 1690 eV/nm^2
ratio L = g^2/(K D) = 1.5364
critical coupling, formula = 52.440 eV/nm
critical coupling, from energies = 52.441 eV/nm
planar curvature K - g^2/D = -590 eV/nm^2
height of minimum Q0 = 0.0449 nm
barrier B = 0.2341 eV
barrier B = 22.6 kJ/mol
stiffness at minimum = 634 eV/nm^2
upper-level weight at minimum = 0.1746
planar case: coupling = 50.0 eV/nm
planar case: L = 0.9091
planar case: curvature = 100 eV/nm^2
inversion mass = 2.730 u
harmonic quantum at minimum = 98.5 meV
zero-point energy = 48.1 meV
tunnel splitting, lower surface = 25.10 micro-eV
tunnel splitting, both surfaces = 24.46 micro-eV
ground-level shift from second surface = 0.27 meV
tunnelling time h/(2 splitting) = 82.4 ps
temperature = 300 K
thermal energy kT = 25.85 meV
barrier/kT = 9.05
classical inversion rate = 2.79e+09 1/s
barrier, upper level 20% softer = 0.2805 eV
barrier, upper level 20% stiffer = 0.2009 eV
force removing second minimum = 8.07 eV/nm
equivalent off-plane rest position = 0.0073 nm
rough Si-Si bond length = 0.235 nm
height of tetrahedral Si site = 0.0783 nm
Si-H bond length held at = 0.148 nm
C-H bond length held at = 0.108 nm
SiH3 UMP2/def2-SVP finite-step planar curvature = -690 eV/nm^2
SiH3 UMP2/def2-SVP height = 0.0449 nm
SiH3 UMP2/def2-SVP barrier = 0.273 eV
CH3 UMP2/def2-SVP finite-step planar curvature = 146 eV/nm^2
done: every assertion held
```
